# Torque symmetry does not separate spin Hall from Rashba torques: a numerical check

```python
"""Spin-orbit torques: symmetry does not identify the mechanism.

Result under test, for a magnet with spin direction n = +z or -z, force on the
electrons along x, and torque T = D n x (y x n) + F n x y:
  spin Hall effect: T ~ (1 - sech(d/l)) G' / (G' + s/(2 l) tanh(d/l)),
      real part -> D, imaginary part -> F (G' complex mixing conductance,
      d thickness, l spin diffusion length, s conductivity);
  Rashba coupling: spin density i s_E (1-K)/(1-r K), K = a + i c,
      gives F and, unless r = 1 (scalar point scatterers only), also D.
Transverse vectors are complex numbers v_x + i v_y. Energies in eV and lengths
in nm in the quantum parts; SI units in the film part.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import expit

C0 = sc.hbar**2 / sc.m_e / sc.e * 1e18      # hbar^2/m in eV nm^2
SIG = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
               dtype=complex)


# ---------------- spin Hall part ----------------
def complex_quad(func, low, high, points=()):
    edges = [low] + [p for p in sorted(points) if low < p < high] + [high]
    total = 0j
    for left, right in zip(edges[:-1], edges[1:]):
        re = quad(lambda x: func(x).real, left, right, limit=300)[0]
        im = quad(lambda x: func(x).imag, left, right, limit=300)[0]
        total += re + 1j * im
    return total


def wave_numbers(ez, v_up, v_dn):
    """Normal wave numbers in the metal and for both spins in the magnet."""
    return [np.sqrt(complex(2 * (ez - v) / C0)) for v in (0.0, v_up, v_dn)]


def absorbed(ez, v_up, v_dn):
    k, ku, kd = wave_numbers(ez, v_up, v_dn)
    return 1 - np.conj((k - ku) / (k + ku)) * (k - kd) / (k + kd)


def transmitted(ez, v_up, v_dn, depth):
    """Transverse spin flux still carried at a given depth in the magnet."""
    k, ku, kd = wave_numbers(ez, v_up, v_dn)
    amp = np.conj(2 * k / (k + ku)) * 2 * k / (k + kd)
    return (np.conj(ku) + kd) / (2 * k) * amp * np.exp(
        1j * (kd - np.conj(ku)) * depth)


def mixing(e_fermi, v_up, v_dn):
    return complex_quad(lambda e: absorbed(e, v_up, v_dn), 0, e_fermi,
                        (v_up, v_dn)) / (2 * np.pi * C0)


def hall_factor(g_mix, g_sharvin, sigma, lam, d):
    """Transverse spin current into the magnet divided by the bulk source."""
    g_eff = 1 / (1 / g_mix - 1 / (2 * g_sharvin))
    back = sigma / (2 * lam) * np.tanh(d / lam)
    return (1 - 1 / np.cosh(d / lam)) * g_eff / (g_eff + back)


def hall_streams(g_mix, g_sharvin, sigma, lam, d):
    """Same quantity from two counter-moving streams with reflection."""
    loss = sigma / (4 * g_sharvin * lam**2)
    turn = 2 * g_sharvin / sigma - loss / 2
    assert turn > 0
    source = 2 / sigma
    mat = np.array([[-turn - loss, turn, source],
                    [-turn, turn + loss, source], [0, 0, 0]])
    prop = expm(mat * d)
    gain = prop[:2, 0] + prop[:2, 1]        # equal streams at the free face
    shift = prop[:2, 2]
    refl = 1 - g_mix / g_sharvin
    start = (refl * shift[0] - shift[1]) / (gain[1] - refl * gain[0])
    stream = gain * start + shift
    return g_sharvin * (stream[0] - stream[1])


# ---------------- Rashba part ----------------
def rashba_formula(ef, exch, alpha, gam, ratio, nz=1):
    """Spin density / s_E; ratio = w_m/w_0 of magnetic to scalar strength."""
    kf = np.sqrt(2 * ef / C0)
    big_r, big_z = alpha * kf / gam, exch / gam
    den = 1 + big_r**2 + big_z**2
    kk = (1 + big_r**2 / 2) / den - 1j * nz * big_z / den
    r = (1 - ratio) / (1 + 3 * ratio)
    return 1j * (1 - kk) / (1 - r * kk)


def rashba_ladder(ef, exch, alpha, gam, ratio, nz=1):
    """Spin density / s_E from Green functions and the full ladder sum."""
    t = np.linspace(-np.arcsinh(ef / gam), np.arcsinh(1e4 * ef / gam), 6001)
    eps = np.maximum(ef + gam * np.sinh(t), 0)
    wt = gam * np.cosh(t) * (t[1] - t[0])
    wt[[0, -1]] *= 0.5
    phi = 2 * np.pi * np.arange(8) / 8
    k = np.sqrt(2 * eps / C0)
    kx = np.outer(k, np.cos(phi)).ravel()
    ky = np.outer(k, np.sin(phi)).ravel()
    wt = np.repeat(wt / (2 * np.pi * C0) / 8, 8)
    one = np.eye(2)
    diag = ef + 1j * gam - C0 * (kx**2 + ky**2) / 2
    inv_g = (diag[:, None, None] * one + exch * nz * SIG[2]
             - alpha * ky[:, None, None] * SIG[0]
             + alpha * kx[:, None, None] * SIG[1])
    g = np.linalg.inv(inv_g)
    pair = np.einsum('nab,ncd->acbd', wt[:, None, None] * g,
                     g.conj()).reshape(4, 4)
    kin = np.einsum('nab,ncb->ac', (wt * C0 * kx)[:, None, None] * g,
                    g.conj()).reshape(4)
    w0 = 2 * gam * C0 / (1 + 3 * ratio)
    scat = w0 * np.eye(4) + ratio * w0 * sum(np.kron(s, s.conj()) for s in SIG)
    bare = (-alpha * SIG[1]).reshape(4)
    vertex = np.linalg.solve(np.eye(4) - scat @ pair, bare + scat @ kin)
    dens = (kin + pair @ vertex).reshape(2, 2)
    spin = [np.trace(s @ dens).real / (2 * np.pi) for s in SIG[:2]]
    return (spin[0] + 1j * spin[1]) / (alpha / (2 * np.pi * gam * C0))


def rashba_kinetic(ef, exch, alpha, gam, kt):
    """Spin density / s_E when the density matrix relaxes at rate 2 gam/hbar."""
    kf = np.sqrt(2 * ef / C0)
    half = 1.4 * np.hypot(alpha * kf, exch) + 30 * kt
    eps = np.linspace(max(ef - half, 0), ef + half, 3001)
    phi = 2 * np.pi * np.arange(16) / 16
    k = np.sqrt(2 * eps / C0)
    kx, ky = np.outer(k, np.cos(phi)), np.outer(k, np.sin(phi))

    def field(px, py):
        return np.stack([alpha * py, -alpha * px, -exch + 0 * px], axis=-1)

    def equilibrium(px, py):
        b = field(px, py)
        size = np.linalg.norm(b, axis=-1)
        e = C0 * (px**2 + py**2) / 2
        diff = expit((ef - e - size) / kt) - expit((ef - e + size) / kt)
        return b * (diff / size)[..., None]

    h = 1e-4
    slope = (equilibrium(kx + h, ky) - equilibrium(kx - h, ky)) / (2 * h)
    q = field(kx, ky) / gam                 # precession angle per lifetime
    mat = np.zeros(q.shape[:-1] + (3, 3))
    mat[..., 0, 0] = mat[..., 1, 1] = mat[..., 2, 2] = 1
    mat[..., 0, 1], mat[..., 0, 2] = q[..., 2], -q[..., 1]
    mat[..., 1, 0], mat[..., 1, 2] = -q[..., 2], q[..., 0]
    mat[..., 2, 0], mat[..., 2, 1] = q[..., 1], -q[..., 0]
    ds = np.linalg.solve(mat, (-slope / (2 * gam))[..., None])[..., 0]
    total = ds.mean(axis=1).sum(axis=0) * (eps[1] - eps[0]) / (2 * np.pi * C0)
    return (total[0] + 1j * total[1]) / (alpha / (2 * np.pi * gam * C0))


def split(torque):
    """(D, F) for n = +z from T_x + i T_y."""
    return torque.imag, -torque.real


# ---------------- inputs, rough typical values for sputtered Pt on Co -------
current, sigma, theta = 1e11, 2e6, 0.1
d_hm, lam_s, t_fm, m_sat = 5e-9, 2e-9, 1e-9, 1.1e6
ef_hm, v_up, v_dn = 9.0, 2.0, 4.0
ins_up, ins_dn = 9.5, 10.5
ef2, exch, alpha, gam, ratio = 3.0, 0.3, 0.03, 0.1, 0.2
weak = dict(ef=3.0, exch=0.03, alpha=0.003, gam=0.1, ratio=0.5)
kt_room = sc.k * 300 / sc.e

# ---------------- spin Hall tests ----------------
ez = 3.0                                    # one spin travels, one decays
k, ku, kd = wave_numbers(ez, v_up, v_dn)
amp = np.conj(2 * k / (k + ku)) * 2 * k / (k + kd)
inside = complex_quad(lambda z: amp * np.exp(1j * (kd - np.conj(ku)) * z), 0, 8)
channel_torque = 1j * (v_dn - v_up) / (C0 * k) * inside
assert abs(channel_torque - absorbed(ez, v_up, v_dn)) < 1e-6

quantum = sc.e**2 / sc.h * 1e18             # converts nm^-2 to S/m^2
g_metal = mixing(ef_hm, v_up, v_dn)
g_insul = mixing(ef_hm, ins_up, ins_dn)
g_sh = ef_hm / (2 * np.pi * C0)
film = (g_sh * quantum, sigma, lam_s, d_hm)
for g in (g_metal, g_insul):
    closed = hall_factor(g * quantum, *film)
    streams = hall_streams(g * quantum, *film)
    assert abs(closed - streams) < 1e-7 * abs(closed)
    assert closed.real > 0 and abs(closed.imag) > 1e-3 * abs(closed)
    # reversing n conjugates g: damping-like part even, field-like part odd
    flipped = hall_streams(np.conj(g) * quantum, *film)
    assert abs(flipped - np.conj(streams)) < 1e-9
assert abs(hall_streams(g_metal.real * quantum, *film).imag) < 1e-12

def left_over(depth):
    return complex_quad(lambda e: transmitted(e, v_up, v_dn, depth), 0, ef_hm,
                        (v_up, v_dn)) / (2 * np.pi * C0)

assert abs(left_over(0.0) - g_metal) < 1e-5 * abs(g_metal)
undephased = abs(left_over(t_fm * 1e9)) / abs(g_metal)

# ---------------- Rashba tests ----------------
# small splitting and broadening: the closed form is a leading-order result
small = (ef2, exch / 10, alpha / 10, gam / 10)
small_err = 0.0
for mix in (0.0, 0.2, 1.0):
    for nz in (1, -1):
        diff = rashba_ladder(*small, mix, nz) - rashba_formula(*small, mix, nz)
        small_err = max(small_err, abs(diff))
assert small_err < 0.01
scalar_only = rashba_ladder(*small, 0.0)
assert abs(scalar_only.real) < 0.005        # no damping-like torque
assert abs(rashba_ladder(*small, 0.2).real) > 0.05
kin_small = rashba_kinetic(*small, kt_room / 10)
assert abs(kin_small - rashba_formula(*small, 1.0)) < 0.01

full = (ef2, exch, alpha, gam)
s_formula = rashba_formula(*full, ratio)
s_ladder = rashba_ladder(*full, ratio)
full_err = abs(s_ladder - s_formula)
assert full_err < 0.08                      # finite splitting and broadening
kin_err = abs(rashba_kinetic(*full, kt_room) - rashba_formula(*full, 1.0))
assert kin_err < 0.08

# ---------------- worked example ----------------
e_field = current / sigma
to_field = 1 / (m_sat * t_fm) * 1e3         # J/m^2 to mT
source = sc.hbar / (2 * sc.e) * theta * current
f_metal = hall_factor(g_metal * quantum, *film)
f_insul = hall_factor(g_insul * quantum, *film)
hall_d, hall_f = [x * source * to_field for x in split(1j * f_metal)]
ins_d, ins_f = split(1j * f_insul)

s_edel = e_field * 1e-9 * alpha / (2 * np.pi * gam * C0)     # nm^-2
unit = exch * s_edel * sc.e * 1e18 * to_field
ras_d, ras_f = [x * unit for x in split(1j * s_formula)]
lad_d, lad_f = [x * unit for x in split(1j * s_ladder)]
weak_d, weak_f = split(1j * rashba_formula(**weak))
weak_ld, weak_lf = split(1j * rashba_ladder(**weak))
assert abs(ins_f) > abs(ins_d)
assert abs(weak_d) > abs(weak_f) and abs(weak_ld) > 1.3 * abs(weak_lf)
assert min(abs(x) for x in (hall_d, hall_f, ras_d, ras_f)) > 0.01

kf2 = np.sqrt(2 * ef2 / C0)
mfp = 3 * sigma / (8 * g_sh * quantum)
oersted = sc.mu_0 * current * d_hm / 2 * 1e3

print(f"current density             {current:.2e} A/m^2")
print(f"heavy-metal conductivity    {sigma:.2e} S/m")
print(f"electric field              {e_field:.2e} V/m")
print(f"spin Hall angle             {theta:.2f}")
print(f"heavy-metal thickness       {d_hm*1e9:.1f} nm")
print(f"spin diffusion length       {lam_s*1e9:.1f} nm")
print(f"magnet thickness            {t_fm*1e9:.1f} nm")
print(f"magnetization               {m_sat:.2e} A/m")
print(f"metal Fermi energy          {ef_hm:.1f} eV")
print(f"magnet steps up, down       {v_up:.1f}, {v_dn:.1f} eV")
print(f"one-channel 1-r*r at {ez:.1f} eV  {absorbed(ez, v_up, v_dn):.4f}")
print(f"one-channel exchange torque {channel_torque:.4f}")
print(f"mixing g, Co-like           {g_metal:.3f} nm^-2")
print(f"Sharvin g per spin          {g_sh:.3f} nm^-2")
print(f"torque factor, Co-like      {f_metal:.4f}")
print(f"spin Hall D field           {hall_d:.3f} mT")
print(f"spin Hall F field           {hall_f:.3f} mT")
print(f"insulator steps up, down    {ins_up:.1f}, {ins_dn:.1f} eV")
print(f"mixing g, insulator         {g_insul:.4f} nm^-2")
print(f"torque factor, insulator    {f_insul:.5f}")
print(f"insulator F/D, spin Hall    {ins_f/ins_d:.2f}")
print(f"Rashba band Fermi energy    {ef2:.1f} eV")
print(f"Fermi wave number           {kf2:.3f} nm^-1")
print(f"exchange J                  {exch:.2f} eV")
print(f"Rashba alpha                {alpha:.3f} eV nm")
print(f"alpha kF                    {alpha*kf2:.3f} eV")
print(f"broadening gamma            {gam:.2f} eV")
print(f"lifetime                    {sc.hbar/(2*gam*sc.e)*1e15:.2f} fs")
print(f"w_m/w_0                     {ratio:.2f}")
print(f"r                           {(1-ratio)/(1+3*ratio):.3f}")
print(f"s_E                         {s_edel:.3e} nm^-2")
print(f"spin density/s_E, formula   {s_formula:.4f}")
print(f"spin density/s_E, ladder    {s_ladder:.4f}")
print(f"Rashba D field, formula     {ras_d:.3f} mT")
print(f"Rashba F field, formula     {ras_f:.3f} mT")
print(f"Rashba D field, ladder      {lad_d:.3f} mT")
print(f"Rashba F field, ladder      {lad_f:.3f} mT")
print(f"scalar only, ladder (small) {scalar_only:.5f}")
print(f"largest small-case error    {small_err:.5f}")
print(f"weak case J, alpha          {weak['exch']} eV, {weak['alpha']} eV nm")
print(f"weak case gamma, w_m/w_0    {weak['gam']} eV, {weak['ratio']}")
print(f"weak case |D/F| formula     {abs(weak_d/weak_f):.2f}")
print(f"weak case |D/F| ladder      {abs(weak_ld/weak_lf):.2f}")
print(f"Oersted field               {oersted:.3f} mT")
print(f"undephased part at 1 nm     {undephased:.3f}")
print(f"mean free path              {mfp*1e9:.2f} nm")
print(f"ladder-formula error /s_E   {full_err:.4f}")
print(f"300 K kinetic error /s_E    {kin_err:.4f}")
print("verified")
```

Printed output:

```
current density             1.00e+11 A/m^2
heavy-metal conductivity    2.00e+06 S/m
electric field              5.00e+04 V/m
spin Hall angle             0.10
heavy-metal thickness       5.0 nm
spin diffusion length       2.0 nm
magnet thickness            1.0 nm
magnetization               1.10e+06 A/m
metal Fermi energy          9.0 eV
magnet steps up, down       2.0, 4.0 eV
one-channel 1-r*r at 3.0 eV  0.8660+0.2321j
one-channel exchange torque 0.8660+0.2321j
mixing g, Co-like           14.599+3.281j nm^-2
Sharvin g per spin          18.798 nm^-2
torque factor, Co-like      0.5525+0.0691j
spin Hall D field           1.653 mT
spin Hall F field           0.207 mT
insulator steps up, down    9.5, 10.5 eV
mixing g, insulator         0.1497+1.9902j nm^-2
torque factor, insulator    0.02283+0.12745j
insulator F/D, spin Hall    5.58
Rashba band Fermi energy    3.0 eV
Fermi wave number           8.874 nm^-1
exchange J                  0.30 eV
Rashba alpha                0.030 eV nm
alpha kF                    0.266 eV
broadening gamma            0.10 eV
lifetime                    3.29 fs
w_m/w_0                     0.20
r                           0.500
s_E                         3.133e-05 nm^-2
spin density/s_E, formula   -0.1156+0.8584j
spin density/s_E, ladder    -0.1154+0.8531j
Rashba D field, formula     -0.158 mT
Rashba F field, formula     1.175 mT
Rashba D field, ladder      -0.158 mT
Rashba F field, ladder      1.168 mT
scalar only, ladder (small) -0.00033+0.99863j
largest small-case error    0.00140
weak case J, alpha          0.03 eV, 0.003 eV nm
weak case gamma, w_m/w_0    0.1 eV, 0.5
weak case |D/F| formula     2.02
weak case |D/F| ladder      2.03
Oersted field               0.314 mT
undephased part at 1 nm     0.466
mean free path              1.03 nm
ladder-formula error /s_E   0.0052
300 K kinetic error /s_E    0.0000
verified
```
